# The Davis–De–Meindl wire-length distribution

The Davis–De–Meindl distribution estimates how many wires of each length a square block of cells contains, given the number of cells and the two parameters of Rent's rule. It is a product of two factors. One is the number of wires assigned to a pair of cells a distance $l$ apart, which follows from counting terminals. The other is the number of pairs at that distance that fit into the square, which follows from geometry. A count of all internal wires fixes the constant in front.

## Premises and conventions

1. **Geometry.** The block consists of $N=L^2$ identical cells (gates or memory cells) on a square grid with $L\ge 2$ cells on a side. Lengths are measured in cell pitches. Wires follow the grid without detours, so a wire between cells displaced by $(\Delta x,\Delta y)$ has the Manhattan length $l=|\Delta x|+|\Delta y|$.

2. **Wires and terminals.** Each wire joins two cells. The terminal count $T_S$ of a set $S$ of cells is the number of wires with one end inside $S$ and the other outside. All counts are expected values and need not be integers.

3. **Rent's rule.** A set of $n$ cells is assigned $T=kn^p$ terminals, with $0<p<1$. Setting $n=1$ shows that $k$ is the number of terminals per cell. The rule is applied to a single cell, to the whole block and to the sets constructed in Step 3.

4. **Pair weight.** A pair of cells carries a weight $w(l)$ that depends on their distance alone. It is calculated for a reference cell in an unbounded grid, by sharing the wires of length $l$ equally among the partner cells at that distance.

5. **Finite block.** The number of wires of length $l$ inside the block is proportional to $w(l)$ times the number of pairs at distance $l$. The constant of proportionality makes the total agree with Rent's rule for the whole block.

6. **Continuum form.** The length is treated as a continuous variable on $1\le l\le 2L$. Sums are replaced by integrals, and $w(l)$ is replaced by its long-distance form over this whole interval.

Premises 1 to 5 define a distribution over integer lengths, called the lattice distribution below. Premise 6 turns it into the closed Davis–De–Meindl form.

## Step 1: The number of internal wires

The $N$ cells have $kN$ terminals in all. By Rent's rule for the whole block, $kN^p$ of them belong to wires that leave the block. The remaining $k(N-N^p)$ terminals belong to internal wires, and each internal wire uses two. The number of internal wires is therefore

$$
I_{\mathrm{tot}}=\alpha k\,(N-N^p),\qquad \alpha=\tfrac12 , \tag{1}
$$

where $\alpha$ is the number of wires per terminal. The distribution describes these internal wires. The wires that leave the block are not part of it.

## Step 2: Wires between two sets from terminal counts

Rent's rule gives the number of wires that leave a set, without saying where they end. The destination can be recovered by comparing overlapping sets.

Divide the grid into three disjoint sets $A$, $B$, $C$ and the remainder $O$. Let $W_{XY}$ be the number of wires between sets $X$ and $Y$, and let $T_{AB}$ be the terminal count of the union of $A$ and $B$, with the same notation for other unions. Listing the wires that cross each boundary gives

$$
\begin{aligned}
T_{AB}&=W_{AC}+W_{BC}+W_{AO}+W_{BO},\\
T_{BC}&=W_{AB}+W_{AC}+W_{BO}+W_{CO},\\
T_{B}&=W_{AB}+W_{BC}+W_{BO},\\
T_{ABC}&=W_{AO}+W_{BO}+W_{CO}.
\end{aligned}
$$

Add the first two lines and subtract the last two. Every term cancels except $W_{AC}$, which remains twice. Hence

$$
W_{AC}=\alpha\,\bigl(T_{AB}+T_{BC}-T_B-T_{ABC}\bigr). \tag{2}
$$

This identity rests on Premise 2 alone and holds for sets of any shape.

## Step 3: The weight of a pair at distance l

Let $A$ be a single reference cell at the origin of an unbounded grid. Define its forward half-plane as the cells with $y>0$ together with the cells that have $y=0$ and $x>0$. Of any two distinct cells, one lies in the forward half-plane of the other, and the reverse is then false. Looking forward from every cell therefore counts each pair once.

The forward cells at distance $r$ are $(r,0)$, $(0,r)$ and two cells in each of the rows $y=1,\dots,r-1$. They form a half-ring of $2r$ cells. Take $C$ to be the half-ring at distance $l$, and $B$ to be all the half-rings between $A$ and $C$. The three sets contain

$$
N_A=1,\qquad N_B=\sum_{r=1}^{l-1}2r=l^2-l,\qquad N_C=2l
$$

cells, so that $N_B+N_C=l^2+l$. For $l=1$ the set $B$ is empty and has no terminals.

Now apply Rent's rule to the four terminal counts in Eq. (2). They group into two differences, each of which describes the addition of the single cell $A$ to a set. Define

$$
g(n)=(n+1)^p-n^p=p\int_0^1 (n+u)^{p-1}\,du . \tag{3}
$$

Then $T_{AB}-T_B=k\,g(l^2-l)$ and $T_{ABC}-T_{BC}=k\,g(l^2+l)$. The number of wires from the reference cell to the half-ring is $\alpha$ times the first difference minus the second. Sharing it among the $2l$ cells of the half-ring, as Premise 4 prescribes, gives

$$
w(l)=\frac{\alpha k}{2l}\,\Bigl[g(l^2-l)-g(l^2+l)\Bigr]. \tag{4}
$$

Because $p<1$, the integral in Eq. (3) shows that $g$ decreases from $g(0)=1$ toward zero. The weight is therefore positive at every distance.

The weights also account for all the terminals of the reference cell. The second argument in Eq. (4) at distance $l$ equals the first argument at distance $l+1$, so the sum over half-rings telescopes:

$$
\sum_{l=1}^{m}2l\,w(l)=\alpha k\,\bigl[1-g(m^2+m)\bigr]\;\longrightarrow\;\alpha k
\quad (m\to\infty). \tag{5}
$$

The cell sends $k/2$ wires forward and, by symmetry, $k/2$ backward, which restores its $k$ terminals. This is the reason for using half-rings. With full rings the sum would telescope to the same $k/2$ for the entire plane, and half of the terminals would be missing.

## Step 4: The long-distance power law

The bracket in Eq. (4) is the integral of $-g'(n)$ from $l^2-l$ to $l^2+l$. Differentiating Eq. (3) gives

$$
-g'(n)=p(1-p)\int_0^1 (n+u)^{p-2}\,du .
$$

With $n=l^2+t$, the weight becomes

$$
w(l)=\alpha k\,p(1-p)\;\frac{1}{2l}\int_{-l}^{l}dt\int_0^1 du\,\bigl(l^2+t+u\bigr)^{p-2}. \tag{6}
$$

The double integral divided by $2l$ is an average over a rectangle in the $(t,u)$ plane. Write the integrand as $l^{2p-4}(1+\varepsilon)^{p-2}$ with $\varepsilon=(t+u)/l^2$. For $l\ge2$ we have $|\varepsilon|\le 3/4$, so the binomial series converges uniformly and can be averaged term by term. The first two averages are

$$
\langle\varepsilon\rangle=\frac{1}{2l^2},\qquad
\langle\varepsilon^2\rangle=\frac{1}{3l^2}+\frac{1}{3l^4},
$$

and the higher powers contribute at order $l^{-4}$ or beyond. The coefficient of $l^{-2}$ in the averaged series is

$$
\frac{p-2}{2}+\frac{(p-2)(p-3)}{6}=-\frac{p(2-p)}{6}.
$$

It follows that

$$
w(l)=\alpha k\,p(1-p)\,l^{2p-4}\left[1-\frac{p(2-p)}{6\,l^2}+O(l^{-4})\right]. \tag{7}
$$

The exponent can be read off from the construction. Equation (2) takes two differences of $n^p$, which lowers the power to $n^{p-2}$, and the number of cells within reach grows as $n\sim l^2$. Together these give $l^{2p-4}$.

Nearest neighbors lie outside the range of this expansion. For them Eq. (4) gives directly

$$
w(1)=\frac{\alpha k}{2}\,\bigl(1+2^p-3^p\bigr). \tag{8}
$$

## Step 5: The number of pairs at distance l

Let $M(l)$ be the number of unordered pairs of cells at distance $l$ in the $L\times L$ block. Consider a displacement of $a$ columns and $b$ rows, with $0\le a,b\le L$ and $a+b=l$. It fits into the block at $(L-a)(L-b)$ positions. If both $a$ and $b$ are positive, it has two distinct orientations, rising and falling. If one of them is zero, it has a single orientation.

**Distances up to the side length, $1\le l\le L$.** The horizontal and the vertical displacement each contribute $L(L-l)$ pairs. Together they equal the $a=0$ term of a sum in which every term is doubled, so

$$
M(l)=2\sum_{a=0}^{l-1}(L-a)(L-l+a).
$$

The product expands to $L(L-l)+a(l-a)$. Using $\sum_{a=0}^{l-1}a(l-a)=(l^3-l)/6$, we obtain

$$
M(l)=\frac{l^3-l}{3}-2Ll^2+2L^2l . \tag{9}
$$

**Distances beyond the side length, $L\le l\le 2L-2$.** Purely horizontal or vertical displacements no longer fit. Put $v=L-a$ and $m=2L-l$, so that $L-b=m-v$. A displacement fits when both $v$ and $m-v$ are at least 1. Therefore

$$
M(l)=2\sum_{v=1}^{m-1}v(m-v)=\frac{m^3-m}{3},\qquad m=2L-l . \tag{10}
$$

At the largest distance, $l=2L-2$, this gives two pairs, which are the two pairs of opposite corners.

**Continuum form.** Under Premise 6 the two sums become the integrals $2\int_0^l[L(L-l)+a(l-a)]\,da$ and $2\int_0^m v(m-v)\,dv$. Their values are

$$
M_c(l)=
\begin{cases}
\dfrac{l^3}{3}-2Ll^2+2L^2l, & l\le L,\\
\dfrac{(2L-l)^3}{3}, & L\le l\le 2L .
\end{cases} \tag{11}
$$

These exceed the lattice counts by $l/3$ and $m/3$, respectively. At $l=L$ both branches have the value $L^3/3$ and the slope $-L^2$, so they join without a kink.

The total number of pairs provides a check. Integrated from $0$ to $L$, the first branch gives $5L^4/12$, and the second branch adds $L^4/12$. The sum is $N^2/2$, which is the leading term of the $N(N-1)/2$ pairs that $N$ cells form.

## Step 6: Assembling the distribution

Premise 5 combines the two factors. The lattice distribution is

$$
i_{\mathrm{lat}}(l)=K\,M(l)\,w(l),\qquad
K=\frac{I_{\mathrm{tot}}}{\sum_{l=1}^{2L-2}M(l)\,w(l)} . \tag{12}
$$

The separate constant $K$ is needed because the weights do not reproduce Rent's rule at the edge of the block. If $w$ were an absolute wire count for every pair in the unbounded grid, the $4L$ nearest-neighbor pairs that straddle the edge would give the block at least $4L\,w(1)$ terminals. This number grows as $N^{1/2}$, so for $p<1/2$ it exceeds $kN^p$ once $N$ is large enough. The model thus uses $w$ as a relative weight and takes the total from Eq. (1).

The constant nevertheless tends to 1 for large blocks. Each cell has at most $2l$ forward partners, so $M(l)/N\le 2l$, and Eq. (9) shows that $M(l)/N\to 2l$ at fixed $l$. By dominated convergence and Eq. (5), the denominator of $K$ divided by $N$ tends to $\alpha k$. So does $I_{\mathrm{tot}}/N$, and hence $K\to1$.

For the closed form, Premise 6 replaces $M$ by $M_c$ and $w$ by a constant times $l^{2p-4}$. We write that constant as $\alpha k\Gamma/2$, which defines the normalization factor $\Gamma$. With $L=\sqrt N$, the result is the **Davis–De–Meindl distribution**:

$$
\boxed{\,i(l)=
\begin{cases}
\dfrac{\alpha k\Gamma}{2}\left(\dfrac{l^3}{3}-2\sqrt N\,l^2+2Nl\right)l^{2p-4}, & 1\le l<\sqrt N,\\
\dfrac{\alpha k\Gamma}{6}\left(2\sqrt N-l\right)^3 l^{2p-4}, & \sqrt N\le l\le 2\sqrt N .
\end{cases}\,} \tag{13}
$$

Here $i(l)$ is a density: $i(l)\,dl$ is the expected number of wires with lengths between $l$ and $l+dl$. It is zero outside the stated interval.

## Step 7: Normalization and moments

The normalization, the number of long wires and the total wire length all follow from one integral. For a lower limit $\lambda$ with $1\le\lambda\le L$, define

$$
J(s,\lambda)=\int_\lambda^{2L}M_c(l)\,l^{s-4}\,dl .
$$

The choice $s=2p$ counts wires. The choice $s=2p+1$ includes an extra factor $l$ and sums their lengths.

On the first branch the integrand has the antiderivative

$$
P(l)=\frac{l^s}{3s}-\frac{2L\,l^{s-1}}{s-1}+\frac{2L^2\,l^{s-2}}{s-2},
$$

so this branch contributes $P(L)-P(\lambda)$, where

$$
P(L)=L^s\left[\frac{1}{3s}-\frac{2}{s-1}+\frac{2}{s-2}\right].
$$

On the second branch substitute $l=Lx$ and expand $(2-x)^3=8-12x+6x^2-x^3$. Integration from $x=1$ to $x=2$ gives

$$
\frac{L^s}{3}\left[\frac{2^s-8}{s-3}-\frac{3\cdot2^s-12}{s-2}+\frac{3\cdot 2^s-6}{s-1}-\frac{2^s-1}{s}\right].
$$

Add $P(L)$ to this and use the common denominator $D=s(s-1)(s-2)(s-3)$. Apart from the factor $L^s$, the terms containing $2^s$ sum to

$$
\frac{2^s}{3}\left[\frac1{s-3}-\frac3{s-2}+\frac3{s-1}-\frac1s\right]=\frac{2^{s+1}}{D},
$$

and the remaining terms sum to

$$
\frac{2}{3s}-\frac{4}{s-1}+\frac{6}{s-2}-\frac{8}{3(s-3)}=-\frac{4(s+1)}{D}.
$$

Subtracting $P(\lambda)$ completes the integral:

$$
J(s,\lambda)=c(s)\,L^s-\frac{\lambda^s}{3s}+\frac{2L\,\lambda^{s-1}}{s-1}-\frac{2L^2\lambda^{s-2}}{s-2}, \tag{14}
$$

$$
c(s)=\frac{2^{s+1}-4(s+1)}{s(s-1)(s-2)(s-3)} .
$$

For $p=1/2$ the values $s=1$ and $s=2$ occur, at which individual terms have poles. The defining integral is finite and continuous in $s$, so the poles cancel and Eq. (14) is read as a limit.

Requiring the integral of Eq. (13) to equal $I_{\mathrm{tot}}$ gives $(\alpha k\Gamma/2)\,J(2p,1)=\alpha k(N-N^p)$. The normalization factor is therefore

$$
\Gamma=\frac{2\,(N-N^p)}{J(2p,1)}, \tag{15}
$$

with

$$
J(2p,1)=-\frac{(1+2p-2^{2p-1})\,N^p}{p(2p-1)(p-1)(2p-3)}-\frac1{6p}+\frac{2\sqrt N}{2p-1}+\frac{N}{1-p}.
$$

The number $I(\lambda)$ of wires at least $\lambda$ long, their share $Q(\lambda)$ of the total wire length, and the mean length $\bar l$ of all wires are

$$
I(\lambda)=I_{\mathrm{tot}}\frac{J(2p,\lambda)}{J(2p,1)},\qquad
Q(\lambda)=\frac{J(2p+1,\lambda)}{J(2p+1,1)},\qquad
\bar l=\frac{J(2p+1,1)}{J(2p,1)} . \tag{16}
$$

The product $\alpha k$ scales every wire count but cancels from $\Gamma$, $Q$ and $\bar l$. The shape of the distribution is set by $N$ and $p$.

## Consequences for the wiring hierarchy

**Shape.** Factoring $2Nl$ out of the first branch of Eq. (13) gives

$$
i(l)=\alpha k\,\Gamma N\,l^{2p-3}\left(1-\frac{l}{L}+\frac{l^2}{6L^2}\right),\qquad 1\le l\le L . \tag{17}
$$

For $l\ll L$ the slope on a log–log plot is $2p-3$. It differs from the exponent $2p-4$ of the pair weight because the number of partners grows in proportion to $l$. The bracket describes the finite size of the block and falls to $1/6$ at $l=L$. Beyond that point the density goes to zero with the cube of the distance to the cutoff $2L$.

**Mean length in large blocks.** Since $2p<2$, the last term of $J(2p,1)$ dominates as $N\to\infty$. Thus $J(2p,1)\sim N/(1-p)$ and $\Gamma\to2(1-p)$.

In $J(2p+1,1)$ the term $c(2p+1)L^{2p+1}$ competes with $2L^2/(1-2p)$. The first dominates for $p>1/2$ and the second for $p<1/2$. At $p=1/2$ the leading contribution is $2L^2\int_1^L dl/l=N\ln N$. Dividing by $N/(1-p)$ gives

$$
\bar l\sim
\begin{cases}
\dfrac{2(1-p)}{1-2p}, & p<\tfrac12,\\
\tfrac12\ln N, & p=\tfrac12,\\
(1-p)\,c(2p+1)\,N^{p-1/2}, & p>\tfrac12 .
\end{cases} \tag{18}
$$

The wire length per cell is $I_{\mathrm{tot}}\bar l/N$. For $p<1/2$ it approaches a constant, so the routing length needed per unit area stays bounded as the block grows at fixed cell pitch. For $p\ge1/2$ it grows without bound.

**Effect of the continuum premise on long wires.** For $1\ll l$ and $1\ll 2L-l$, the lattice distribution and the closed form have the same dependence on length. By Eqs. (7) and (12), the coefficient of $M\,l^{2p-4}$ on the lattice is $K\alpha k\,p(1-p)$, whereas in Eq. (13) it is $\alpha k\Gamma/2$. Their ratio is

$$
\rho=\frac{\Gamma}{2K\,p(1-p)}\;\longrightarrow\;\frac1p\qquad(N\to\infty). \tag{19}
$$

The factor originates at the short end of the distribution. Integrating the leading term of Eq. (7) over half-rings from $l=1$ gives

$$
\int_1^\infty 2l\;\alpha k\,p(1-p)\,l^{2p-4}\,dl=p\,\alpha k ,
$$

which is the fraction $p$ of the lattice total $\alpha k$ in Eq. (5). Normalizing the closed form restores the missing wires by raising the density at all lengths in the same proportion. The exponent of the long-wire tail is thus common to both forms, while its amplitude depends on Premise 6.

## Numerical illustration: a memory-dominated block

Take a memory-dominated block with $N$ = 10⁶ cells and the Rent exponent $p$ = 0.3. For the model we assume $k$ = 4 terminals per cell and a cell pitch of 0.5 µm, with $\alpha=1/2$ as in Eq. (1). Absolute counts and physical lengths below rest on these assumed parameters and are results of the model.

The block has $L$ = 1000 cells on a side and is 500 µm wide. Rent's rule assigns it 252 external terminals, and Eq. (1) gives 1.9999 × 10⁶ internal wires. The nearest-neighbor pairs across the edge would by themselves carry $4L\,w(1)$ = 3360 wires if the weights were absolute. This exceeds the number of external terminals, so the block is in the regime of Step 6 in which $w$ has to be read as a relative weight.

Equation (14) gives $J(2p,1)$ = 1.424 × 10⁶ and $J(2p+1,1)$ = 4.494 × 10⁶. From Eq. (15), $\Gamma$ = 1.405, compared with the large-block limit 1.400. For $l\ll L$ the density falls with the exponent $2p-3$ = −2.4.

The mean length is 3.16 pitches, or 1.58 µm, below the limit of 3.50 pitches in Eq. (18). The internal wires add up to 3.16 m, which is 6.31 pitches of wire per cell.

The table lists the density from Eq. (13) and the cumulative quantities from Eq. (16). Its last column is the sum of the lattice distribution, Eq. (12), over $l\ge\lambda$.

| $\lambda$ (pitches) | Length (µm) | $i(\lambda)$ (wires per pitch) | $I(\lambda)$ (wires) | $Q(\lambda)$ (%) | Lattice count (wires) |
|---|---|---|---|---|---|
| 1 | 0.5 | 2.81 × 10⁶ | 2.00 × 10⁶ | 100 | 2.00 × 10⁶ |
| 10 | 5 | 1.11 × 10⁴ | 7.75 × 10⁴ | 33.3 | 2.49 × 10⁴ |
| 100 | 50 | 40.1 | 2420 | 7.47 | 732 |
| 1000 | 500 | 0.0295 | 4.46 | 0.0806 | 1.34 |

Long wires take a larger share of the length than of the count. In the closed form, wires of at least 10 pitches make up 3.87 % of all wires and hold 33.3 % of the length. Suppose that wires below 10 pitches go to a local tier, those between 10 and 100 pitches to an intermediate tier, and the rest to a global tier. The three tiers must then supply 2.11 m, 0.814 m and 0.236 m of track, respectively.

The lattice distribution has the same total number of wires, with $K$ = 1.002. It places 84.1 % of them between nearest neighbors and has the smaller mean length of 1.62 pitches. Equation (19) gives $\rho$ = 3.34, close to $1/p$ = 3.33, and the counts of wires of at least 100 pitches differ by the factor 3.31. For this block the global tier therefore has to hold 2420 wires according to the Davis–De–Meindl form, and 732 wires when the same premises are evaluated on the lattice without Premise 6.